# Flatband-Voltage Shift from Distributed Oxide Charge in a MOS Capacitor, part 2

A planar, perfectly conducting gate fills $x<0$, an oxide of permittivity $\varepsilon(x)$ fills $0<x<t$, and a uniformly doped semiconductor fills $x>t$. We ask how oxide charge of density $\rho(x)$, total $Q$ per unit area, shifts the flatband voltage $V_{FB}$, the gate voltage $V_G$ at which the semiconductor is neutral at every depth.

The potential $\phi$ is zero deep in the semiconductor, and $\psi_s=\phi(t)$. Along $+x$, the field is $F=-d\phi/dx$ and the displacement $D=\varepsilon F$. A prime on $\phi$ means $d/dx$. The semiconductor charge per unit area is $Q_s$, a sheet's is $\sigma$, and $e>0$ is the elementary charge. With work functions $W_m$ (gate) and $W_s$ (semiconductor), $\phi_{ms}=(W_m-W_s)/e$, $\phi(0)=V_G-\phi_{ms}$ and $\Delta V_{FB}=V_{FB}-\phi_{ms}$.

The flatband formula is

$$
V_{FB}=\phi_{ms}-\int_0^t\rho(x)s(x)\,dx,\qquad s(x)=\int_0^x\frac{dx'}{\varepsilon(x')},
$$

with $s=x/\varepsilon$ for uniform permittivity and $s(t)=1/C_{ox}$. The charge centroid is $\frac1Q\int_0^t x\rho\,dx$.

Section 6, for charge confined to $0\le x\le d$:

$$
|\Delta V_{FB}|
=\frac1\varepsilon\left|\int_0^d x\rho\,dx\right|
\le\frac1\varepsilon\int_0^d x|\rho|\,dx
\le\frac d\varepsilon\int_0^d|\rho|\,dx .
$$

Section 7: when $V_{FB}$ is plotted against $t$, a fixed near-gate sheet $\sigma_g$ at distance $d$ changes only the intercept, $\phi_{ms}-\frac{\sigma_g d}{\varepsilon}$.

Section 9, at any gate voltage:

$$
D(x)=-Q_s-\int_x^t\rho(x')\,dx',
$$

$$
V_G=V_{FB}+\psi_s-\frac{Q_s(\psi_s)}{C_{ox}} .
$$

Fixed oxide charge therefore shifts the curve of $Q_s$ against $V_G$ rigidly.

The example is SiO$_2$ on n-type 4H-SiC, with $t=50$ nm, relative permittivity 3.9 and $C_{ox}=69.06$ nF/cm$^2$. Its charges are:

- near the gate, $\rho_1=(eN/\lambda)\,e^{-x/\lambda}$;
- throughout the oxide, $\rho_2=eN_u/t$;
- near the SiC, $\rho_3=-(eN/\lambda)\,e^{-(t-x)/\lambda}$.

Here $N=1.0\times10^{12}$ cm$^{-2}$, $N_u=2.0\times10^{11}$ cm$^{-2}$, $\lambda=1.0$ nm and $eN/C_{ox}=2.32$ V. The shifts are $-0.046$, $-0.232$ and $+2.27$ V, in total $+2.00$ V. Numerical checks solve the nonlinear Poisson equation. The graded test uses $\varepsilon(x)=\varepsilon_{ox}[1+1.3(x/t)^2]$, where $\varepsilon_{ox}$ is the constant value. Tabulated image charges are for a small sheet added at fixed $V_G-\phi_{ms}$.

### 10. The exception: a dipole layer

The bound of section 6 contains the amount of charge as well as its distance from the gate. Consider two sheets, $-\sigma$ at $x_1$ and $+\sigma$ at $x_1+a$. Their total charge is zero, so the centroid is undefined, but the first moment is

$$
p=-\sigma x_1+\sigma(x_1+a)=\sigma a .
$$

For uniform permittivity the shift is

$$
\Delta V_{FB}=-\frac p\varepsilon=-\frac{\sigma a}{\varepsilon},
$$

which does not depend on $x_1$. A dipole layer is a closed capacitor with its own voltage, and this voltage lies in series with the oxide wherever the layer is placed.

As an example, let $\sigma/e=1.0\times10^{14}$ cm$^{-2}$ and $a=0.2$ nm. The field between the sheets is then about 46 MV/cm, well above the breakdown field of bulk oxide. The example should therefore be read as a layer of atomic-scale bond dipoles, and not as charge separated within ordinary oxide. This $\sigma$ is 100 times $eN$, so

$$
\Delta V_{FB}=-100\times2.32\ \text{V}\times\frac{0.2}{50}=-0.93\ \text{V}.
$$

The numerical solution gives $-0.928$ V for the layer next to the gate and the same value for the layer next to the SiC.

This does not contradict the bound. Both sheets of the near-gate layer lie within $d=0.4$ nm of the gate, but the charge counted without sign is $2\sigma$. The bound then allows a shift of magnitude up to $200\times2.32\times0.4/50=3.7$ V. The statement that near-gate charge is negligible therefore applies to a limited areal charge, and not to a strong dipole. In a series of thicknesses the dipole changes the intercept of section 7, so such a layer can be treated as part of an effective work function.

### 11. A gate that is not a perfect conductor

A perfect conductor holds its image charge exactly at $x=0$. In a gate made of a doped semiconductor, such as polysilicon, the image charge has a finite depth, and the capacitor formed with a near-gate sheet is slightly thicker than $x$.

Let the gate have permittivity $\varepsilon_g$ and let $\phi_b$ be the potential deep inside it, so that now $\phi_b=V_G-\phi_{ms}$. For small deviations from $\phi_b$ the induced charge density is proportional to the deviation, and the Poisson equation in the gate can be written

$$
\frac{d^2\phi}{dx^2}=\frac{\phi-\phi_b}{\lambda_g^2},\qquad x<0,
$$

where $\lambda_g$ is the screening length. The solution that decays into the gate is $\phi=\phi_b+Ae^{x/\lambda_g}$. Its displacement at the surface is

$$
D(0^-)=-\varepsilon_g\phi'(0^-)=-\frac{\varepsilon_gA}{\lambda_g}.
$$

With no sheet of charge exactly on the gate surface, $D$ is continuous there, and at flatband it equals $-Q$. Hence $A=Q\lambda_g/\varepsilon_g$. The potential at the surface is $\phi(0)=\phi_b+A$, while the integral across the oxide still gives $\phi(0)=-\int\rho s\,dx$. Therefore

$$
\Delta V_{FB}=\phi_b=-\int_0^t\rho\,s\,dx-\frac{Q\lambda_g}{\varepsilon_g}
=-\int_0^t\rho(x)\left[s(x)+\frac{\lambda_g}{\varepsilon_g}\right]dx .
$$

The weight at the gate is no longer zero but $\lambda_g/\varepsilon_g$.

For n-type polysilicon with $n=1.0\times10^{20}$ electrons per cm$^3$, the screening length can be estimated from $\lambda_g^2=\varepsilon_gU/(e^2n)$. Here $U=n/(dn/d\mu)$, with $\mu$ the chemical potential of the electrons. It equals $kT$ for a dilute gas and $2E_F/3$ for a strongly degenerate one, where $E_F$ is the Fermi energy. The doping lies between these limits, and taking the sum $U=kT+2E_F/3$ gives $\lambda_g=0.69$ nm at 300 K. This simple interpolation is somewhat too large: full Fermi–Dirac statistics give $U\approx0.056$ eV and $\lambda_g\approx0.60$ nm, which would make the extra shift below about 13% smaller. The relative permittivity used is 11.7 and the density-of-states mass is 1.08 electron masses.

For the near-gate charge of the example, taken alone, the extra shift is about $-11$ mV. That is small beside the volts produced by interface charge, but it is roughly a quarter of the $-46$ mV found with an ideal gate. A numerical solution that included the screening region, with the same $\lambda_g$, agreed with the sum of the two terms within 0.1 mV. For all three charges together $Q$ is one fifth of $eN$, so the extra term is about $-2$ mV.

The linear equation requires $eA$ to be small compared with $U$. Here $eA$ is about 11 meV, while $U$ exceeds $kT=26$ meV. An n-type gate driven into depletion by a much larger negative oxide charge needs the full nonlinear equation.

### 12. What near-gate charge does change

A negligible flatband shift does not mean a negligible field. At flatband the field at the surface of an ideal gate is $F(0^+)=-Q/\varepsilon$, which does not contain the position of the charge. The near-gate charge alone gives $-0.46$ MV/cm.

This field exists mainly within the first few $\lambda$ of oxide. Measured from the gate, the potential beyond the layer is raised by the integral of $-F$, which is $eN\lambda/\varepsilon=46$ mV. At flatband, an electron barrier that extends well beyond the layer is lowered there by 46 meV. If the charge is added at fixed gate voltage instead, the lowering is smaller and decreases towards the semiconductor. The local field at the electrode is thus changed strongly and the height of the barrier farther in only slightly.

The charge must also remain where it is. If the near-gate charge of the example drifted through the oxide and settled in the mirrored profile at the SiC, its contribution would change from $-0.046$ V to $-2.27$ V. A small flatband shift is therefore no evidence that an oxide is free of mobile ions. A comparison of flatband voltages before and after a treatment that moves the ions responds to

$$
V_{FB}^{\text{after}}-V_{FB}^{\text{before}}
=-\frac1\varepsilon\int_0^tx\left[\rho^{\text{after}}-\rho^{\text{before}}\right]dx ,
$$

provided that $\phi_{ms}$ and all other charges are unchanged. For the drift just described the difference is $-2.23$ V.

### 13. Charge that depends on the gate voltage

The flatband formula does not require the charge to be fixed during a sweep. It requires the charge that is present at flatband. Traps at the interface, or in the oxide close to it, exchange electrons with the semiconductor. Their charge at flatband belongs in $\rho$, but it differs at other gate voltages. The rigid shift of section 9 then fails, and the curve is distorted as well as displaced.

Temperature acts in a similar way. It does not appear explicitly in the formula, but it moves the Fermi level and with it the occupation of the traps. For a donor density of $1.0\times10^{16}$ cm$^{-3}$, taken as fully ionized, the Fermi level at flatband lies 0.192 eV below the conduction-band edge at 300 K and 0.312 eV below it at 450 K. With a trap density of $1.0\times10^{12}$ cm$^{-2}$ eV$^{-1}$ over this interval, the number of traps that change occupation is

$$
1.0\times10^{12}\times(0.312-0.192)=1.2\times10^{11}\ \text{cm}^{-2}.
$$

At the interface this corresponds to $0.12\times2.32=0.28$ V. Heating empties these traps. A trap that loses an electron becomes more positive, whatever its charge was before, so the flatband voltage moves in the negative direction. The same motion of the Fermi level raises $W_s$ by 0.12 eV if the electron affinity is unchanged. With a fixed $W_m$ this lowers $\phi_{ms}$, and with it the flatband voltage, by a further 0.12 V. The estimate treats the occupation as a sharp step at the Fermi level and assumes that the traps have time to reach equilibrium. With thermal occupation the value 0.28 V holds if the trap density stays constant well beyond the interval. If the traps are confined to the interval, or if their density falls with depth on a scale of 0.1 eV from the same value at 0.2 eV, the trap shift is about 0.18 V.

### 14. The example beside a real device

The oxide thickness, the doping and the trap density are rough typical values for 4H-SiC devices, and an areal charge of order $10^{12}$ cm$^{-2}$ near the SiC is a plausible magnitude. The equal and opposite charge near the gate was chosen to display the effect of position and is not meant as a typical profile. One assumption that real devices break is that of a fixed charge. By the estimate above, refilling of traps between 300 and 450 K moves the result by about 0.3 V out of 2.0 V. Hence the temperature and the sweep conditions belong to any quoted flatband voltage.

**Lateral fluctuations.** Real charges are discrete. A square of side $t$ contains on average $N t^2=25$ of the charges near the SiC. If they are placed at random, the number fluctuates by $\sqrt{25}=5$, or 20%, and the local flatband voltage by about $0.2\times2.32=0.46$ V. This is a spread in gate voltage. The surface potential varies less, because the SiC screens the charges and neighbouring regions smooth the potential. A linear estimate that includes both effects gives an rms spread of about 0.09 V on the interface plane itself. Much of it varies over short distances, and it falls to about 0.07 V at 1 to 2 nm and 0.05 V at 5 nm inside the SiC. Linear screening is only a rough approximation at this size, but over this range of depth the spread is still two to nearly four times $kT/e=26$ mV, so the semiconductor does not reach flatband everywhere at one gate voltage. The one-dimensional result then describes the average over the device only approximately, and the measured curve should be stretched out. How far the apparent flatband voltage moves as a consequence was not calculated.

**Field and tunnelling.** At flatband the largest oxide field in the example is 0.45 MV/cm, far below a rough breakdown field of 10 MV/cm. For a service voltage of 18 V, a cautious field estimate adds this value to $18\ \text{V}/50\ \text{nm}=3.6$ MV/cm and gives 4.05 MV/cm. To see that the sum is cautious here, insert $-Q_s=C_{ox}(V_G-V_{FB}-\psi_s)$ into the expression for $D(x)$ in section 9. The field is then the flatband field at the same depth plus the uniform term $(V_G-V_{FB}-\psi_s)/t$. The positive $\Delta V_{FB}$ and the positive $\psi_s$ make this term smaller than $V_G/t$, as long as $\phi_{ms}$ is not more negative than about $-2$ V.

At that field a semiclassical tunnelling estimate, with a barrier of 2.7 eV above the SiC conduction-band edge, a tunnelling mass of 0.42 electron masses and the Fermi level placed at that band edge, gives $2.8\times10^{-14}$ A/cm$^2$ at 300 K and $4.7\times10^{-13}$ A/cm$^2$ at 450 K. It leaves out two effects that increase the current. The lowering of the barrier by the image force gives a factor between roughly two and twenty, depending on how the image force is modelled. The accumulated SiC surface is also degenerate at 18 V, with the Fermi level about 0.09 eV above the band edge at 300 K and 0.07 eV above it at 450 K. At the same field this gives a further factor of about 17 and 5.5 respectively. If the whole computed current at 450 K were trapped at the SiC for one hour, the shift would be

$$
\frac{4.7\times10^{-13}\times3600\ \text{C/cm}^2}{69.06\times10^{-9}\ \text{F/cm}^2}\approx0.024\ \text{V}.
$$

Within this estimate, one hour of tunnelling alters the example less than trap refilling does, and trapping at the same rate for about 11 hours would produce an equal shift. At 4.05 MV/cm the two omitted effects together could reverse this order. That field is an overestimate, however. For $\phi_{ms}=0$ the uniform term is only 3.1 MV/cm, and with the actual field profile the one-hour shift at 450 K stays below about 0.02 V even with both effects included. The current depends steeply on field and barrier, so the conclusion should not be carried over to a thinner oxide at the same voltage.

**Degeneracy.** At 300 K the donor density is $5.9\times10^{-4}$ of the effective density of states of the conduction band. The electron gas is therefore dilute at flatband, which justifies the Boltzmann statistics used for the Fermi level. It is not dilute at the surface in strong accumulation, as at 18 V. The charge integral itself does not depend on the statistics, since the semiconductor is neutral when it applies.

The individual values are collected in the numerical output.

## Computed results

```
INPUTS (rough typical values)
Oxide thickness: 50.0 nm
Relative permittivity, SiO2: 3.9
Relative permittivity, SiC: 9.7
SiC donor density: 1.0e+16 cm^-3
Number in each edge charge: 1.0e+12 cm^-2
Number in uniform charge: 2.0e+11 cm^-2
Decay length of edge charges: 1.0 nm
FLATBAND SHIFT
Oxide capacitance: 69.06 nF/cm^2
Net oxide charge: +2.00e+11 e/cm^2
Shift, near gate: formula -0.0464 V, Poisson -0.0464 V
Shift, uniform: formula -0.2320 V, Poisson -0.2320 V
Shift, near SiC: formula +2.2735 V, Poisson +2.2740 V
Shift, all: formula +1.9951 V, Poisson +1.9956 V
Centroid from gate, near gate: 1.00 nm
Centroid from gate, uniform: 25.00 nm
Centroid from gate, near SiC: 49.00 nm
Graded-permittivity test: formula +1.4665 V, Poisson +1.4669 V
IMAGE CHARGE IN SiC PER UNIT SHEET CHARGE (magnitude)
Gate -2.0 V, sheet at 2 nm: 0.0104
Gate -2.0 V, sheet at 25 nm: 0.1305
Gate -2.0 V, sheet at 48 nm: 0.2505
Gate +3.0 V, sheet at 2 nm: 0.0393
Gate +3.0 V, sheet at 25 nm: 0.4912
Gate +3.0 V, sheet at 48 nm: 0.9430
LIMITS AND NEGLECTED EFFECTS
Gate field at flatband, near-gate charge only: -0.464 MV/cm
Dipole layer: 1.0e+14 cm^-2, gap 0.2 nm
Dipole shift near gate: -0.9280 V
Dipole shift near SiC: -0.9280 V
Near-gate charge after drift to SiC: -2.2735 V
Polysilicon doping: 1.0e+20 cm^-3
Gate screening length: 0.69 nm
Extra near-gate shift by screening: -10.7 mV
Interface-trap density: 1.0e+12 cm^-2 eV^-1
Fermi level below SiC band edge, 300 K: 0.192 eV
Fermi level below SiC band edge, 450 K: 0.312 eV
Size of trap-refilling shift, 300 to 450 K: 0.28 V
Edge charges in a 50 nm square: 25
Local rms spread over that square: 0.46 V
Peak oxide field at flatband: 0.452 MV/cm
Upper field at 18 V gate bias: 4.05 MV/cm
Rough SiO2 breakdown field: 10 MV/cm
Tunnel barrier: 2.7 eV; mass: 0.42 m_e
Tunnel current at service bias, 300 K: 2.8e-14 A/cm^2
Tunnel current at service bias, 450 K: 4.7e-13 A/cm^2
Shift if all is trapped at SiC, 1 h, 450 K: 2.4e+01 mV
Donor density / band density of states, 300 K: 5.9e-04
```
